# The Dudarev correction: penalty on fractional occupation and shift of localised levels

## A correction of 5 eV that opens a gap by 3.5 eV

Take a rough model of nickel monoxide, the oxide that grows as a scale on nickel. Without a correction for the localised d electrons its gap is 0.70 eV. With a Dudarev correction of strength $U_{\rm eff}=5$ eV the gap is 4.24 eV. It has opened by 3.53 eV, although the correction is said to move full and empty localised states apart by $U_{\rm eff}$.

The saying holds for a state that lies wholly inside the localised shell, with everything else held fixed. These notes derive the correction, find that limit, and follow what hybridisation does to it. Energies are in eV.

## The shell and its occupation matrix

Let $\phi_m$ be the orthonormal orbitals of one localised shell, the same for both spins. The one-electron states $\psi_{k\sigma}$ have occupations $f_{k\sigma}$ between 0 and 1, and spins are collinear. Define

$$n^\sigma_{mm'}=\sum_k f_{k\sigma}\langle\phi_m|\psi_{k\sigma}\rangle\langle\psi_{k\sigma}|\phi_{m'}\rangle=\langle a^\dagger_{m'\sigma}a_{m\sigma}\rangle .$$

The matrix is Hermitian. For any unit vector $u$, with $\phi_u=\sum_m u_m\phi_m$,

$$u^\dagger n^\sigma u=\sum_k f_{k\sigma}|\langle\phi_u|\psi_{k\sigma}\rangle|^2 ,$$

which lies between 0 and 1 because the $\psi_{k\sigma}$ are orthonormal. So every eigenvalue $\lambda_i$ of $n^\sigma$ lies between 0 and 1. Write $N_\sigma=\mathrm{Tr}\,n^\sigma$ for the mean number of shell electrons of spin $\sigma$, and $N=N_\uparrow+N_\downarrow$.

## Interaction in the shell

The model interaction charges $U$ for each pair of opposite spins and $U-J$ for each pair of equal spins:

$$\hat H_{\rm int}=U\hat N_\uparrow\hat N_\downarrow+\frac{U-J}{2}\sum_\sigma\hat N_\sigma(\hat N_\sigma-1).$$

It contains number operators of the whole shell, which do not change when the orbitals are rotated among themselves. That is the rotational invariance meant here. The price is that all orbital pairs share the same $U$ and $J$.

Take its mean value in a Slater determinant. Moving operators into normal order gives

$$\hat N_\sigma(\hat N_\sigma-1)=\sum_{mm'}a^\dagger_{m\sigma}a^\dagger_{m'\sigma}a_{m'\sigma}a_{m\sigma}.$$

In a determinant the mean of four operators is the direct product of pair means minus the exchanged one:

$$\langle\hat N_\sigma(\hat N_\sigma-1)\rangle=\sum_{mm'}\left(n^\sigma_{mm}n^\sigma_{m'm'}-n^\sigma_{mm'}n^\sigma_{m'm}\right)=N_\sigma^2-\mathrm{Tr}(n^\sigma)^2 .$$

Opposite spins have no exchange term, so $\langle\hat N_\uparrow\hat N_\downarrow\rangle=N_\uparrow N_\downarrow$. Hence

$$E_{\rm int}=UN_\uparrow N_\downarrow+\frac{U-J}{2}\sum_\sigma\left[N_\sigma^2-\mathrm{Tr}(n^\sigma)^2\right].$$

## Subtracting what is already counted

The starting density functional already contains some interaction within the shell. The assumption, known as the fully localised limit, is that it contains the same expression with mean numbers in place of operators:

$$E_{\rm dc}=UN_\uparrow N_\downarrow+\frac{U-J}{2}\sum_\sigma N_\sigma(N_\sigma-1).$$

Since $N(N-1)=2N_\uparrow N_\downarrow+\sum_\sigma N_\sigma(N_\sigma-1)$, this equals the familiar form

$$E_{\rm dc}=\frac U2N(N-1)-\frac J2\sum_\sigma N_\sigma(N_\sigma-1).$$

In the difference $E_{\rm int}-E_{\rm dc}$ the opposite-spin terms cancel, and so do the terms $N_\sigma^2$. What remains is $+N_\sigma$ from the double counting and $-\mathrm{Tr}(n^\sigma)^2$ from exchange:

$$\boxed{E_c=\frac{U_{\rm eff}}2\sum_\sigma\mathrm{Tr}\left[n^\sigma-(n^\sigma)^2\right],\qquad U_{\rm eff}=U-J.}$$

A numerical test used three spin-up and two spin-down electrons in random determinants over five orbitals, three of which formed the shell, with $U=6$ eV and $J=1$ eV. Summing the interaction over all electron configurations and subtracting $E_{\rm dc}$ gave 1.429614 eV. The trace formula gave the same value.

## What is penalised

In the eigenbasis of $n^\sigma$,

$$E_c=\frac{U_{\rm eff}}2\sum_{\sigma i}\lambda_{i\sigma}(1-\lambda_{i\sigma}).$$

For $U_{\rm eff}>0$ every term is non-negative and vanishes only at $\lambda=0$ or $1$. The largest value of a term is at $\lambda=\tfrac12$, where it is $U_{\rm eff}/8$, or 0.625 eV for $U_{\rm eff}=5$ eV.

"Fractional occupation" must refer to eigenvalues. Put one electron in $(\phi_1+\phi_2)/\sqrt2$. Then

$$n=\frac12\begin{pmatrix}1&1\\1&1\end{pmatrix},\qquad n^2=n,$$

so $E_c=0$: one orbital is full and the orthogonal one is empty. A formula using the diagonal elements alone would see two half-filled orbitals and charge $\frac{U_{\rm eff}}2(\frac14+\frac14)=1.25$ eV for a mere choice of axes.

The penalty does not ask why an eigenvalue is fractional. An electron shared with a neighbouring atom in a covalent bond also gives $0<\lambda<1$, and is also charged. The correction therefore adds an energy cost to covalent sharing, which is wanted only as far as the starting functional exaggerates that sharing.

**Why a penalty is reasonable.** Let an isolated shell have $M$ full orbitals of one spin and one more with occupation $f$, the other spin being fixed. As a function of $N_\sigma=M+f$, $E_{\rm dc}$ is a linear part plus $\frac{U_{\rm eff}}2N_\sigma^2$. The straight line between the integers $M$ and $M+1$ lies above this curve by

$$\frac{U_{\rm eff}}2\left[(1-f)M^2+f(M+1)^2-(M+f)^2\right]=\frac{U_{\rm eff}}2f(1-f),$$

because the terms in $M^2$ and $Mf$ cancel. This is the value of $E_c$. A system that is an average over states with $M$ and $M+1$ electrons has an energy on the straight line, so within this model $E_c$ removes the false curvature.

## The potential

Vary $n^\sigma$. By the cyclic property of the trace, $d\,\mathrm{Tr}\,n^2=\mathrm{Tr}(dn\,n+n\,dn)=2\,\mathrm{Tr}(n\,dn)$. Therefore

$$dE_c=\sum_\sigma\mathrm{Tr}(V^\sigma dn^\sigma),\qquad V^\sigma=U_{\rm eff}\left(\tfrac12-n^\sigma\right).$$

To see how this enters the one-electron equation, vary one state. The change of $n^\sigma$ gives

$$\mathrm{Tr}(V^\sigma dn^\sigma)=f_{k\sigma}\sum_{mm'}\langle\psi_{k\sigma}|\phi_{m'}\rangle V^\sigma_{m'm}\langle\phi_m|\delta\psi_{k\sigma}\rangle+\text{c.c.}$$

This is the variation produced by the operator

$$\hat V^\sigma=\sum_{mm'}|\phi_m\rangle V^\sigma_{mm'}\langle\phi_{m'}|=U_{\rm eff}\sum_i\left(\tfrac12-\lambda_i\right)|\phi_i\rangle\langle\phi_i| ,$$

where $\phi_i$ are the eigenorbitals of $n^\sigma$. The orbitals $\phi_m$ are held fixed. The operator is attractive for shell orbitals more than half full, repulsive for those less than half full, and zero at half filling.

## The simplest limit

Let a shell orbital $\phi_i$ be an eigenstate of the uncorrected Hamiltonian with energy $\varepsilon^0_i$, and let that Hamiltonian not respond to the correction. Then $\phi_i$ is also an eigenstate of $\hat V^\sigma$, and

$$\varepsilon_i=\varepsilon_i^0+U_{\rm eff}\left(\tfrac12-\lambda_i\right)=\begin{cases}\varepsilon_i^0-U_{\rm eff}/2,&\lambda_i=1,\\ \varepsilon_i^0+U_{\rm eff}/2,&\lambda_i=0.\end{cases}$$

The full and empty levels separate by an additional $U_{\rm eff}$.

This is a statement about orbital energies. At integer occupations $E_c=0$, so for an isolated frozen shell the total energies of the states with $N-1$, $N$ and $N+1$ electrons are unchanged. What changes is the slope of energy against occupation: the slope of $\frac{U_{\rm eff}}2\lambda(1-\lambda)$ is $+U_{\rm eff}/2$ at the empty end and $-U_{\rm eff}/2$ at the full end.

## Hybridised states

Let $\psi_k$ be only partly in the shell, and let the uncorrected Hamiltonian still not respond to the correction. First-order perturbation theory for a non-degenerate level then gives

$$\left.\frac{d\varepsilon_k}{dU_{\rm eff}}\right|_{0}=\sum_i\left(\tfrac12-\lambda_i\right)|\langle\phi_i|\psi_k\rangle|^2 .$$

The change of $n^\sigma$ caused by the correction is itself of order $U_{\rm eff}$ and is multiplied by $U_{\rm eff}$ in the potential, so it does not enter at this order. Three things can reduce the size of the shift below $U_{\rm eff}/2$: a weight of the state in the shell below 1, values of $\lambda$ nearer to one half than 0 or 1 are, and, when the state contains several shell orbitals, terms of opposite sign that partly cancel.

Now let one d orbital, at corrected energy $\delta$, couple with matrix element $-t$ to one ligand orbital at energy 0. The condition $\varepsilon(\varepsilon-\delta)=t^2$ has the solutions

$$\varepsilon_\pm=\frac\delta2\pm\sqrt{\frac{\delta^2}4+t^2}.$$

The d weight of a level is $w_\pm=\partial\varepsilon_\pm/\partial\delta$, since $\delta$ multiplies the projector on the d orbital:

$$w_\pm=\frac12\left(1\pm\frac{\delta}{\sqrt{\delta^2+4t^2}}\right).$$

If only the lower level is filled, $n=w_-$, and $\delta$ in turn depends on $n$:

$$\delta=\varepsilon_d+U_{\rm eff}\left(\tfrac12-n\right).$$

These two equations are solved together.

One simple law survives hybridisation. The centroid of the levels, weighted by d character, is the diagonal element of the Hamiltonian: $\sum_kw_k\varepsilon_k=\langle d|\hat H|d\rangle=\delta$. With the rest of the Hamiltonian fixed, the spin-down centroid therefore moves away from the spin-up one by

$$U_{\rm eff}\left(\tfrac12-n_\downarrow\right)-U_{\rm eff}\left(\tfrac12-n_\uparrow\right)=U_{\rm eff}(n_\uparrow-n_\downarrow).$$

## When the penalty wins over the bond

Consider one electron of one spin and degenerate bare levels, $\varepsilon_d=0$. In the state $\sqrt n\,|d\rangle+\sqrt{1-n}\,|p\rangle$ the energy is

$$E(n)=-2t\sqrt{n(1-n)}+\frac{U_{\rm eff}}2n(1-n).$$

Put $n=\tfrac12+x$, so that $n(1-n)=\tfrac14-x^2$, and expand the root as $\tfrac12-x^2-\dots$:

$$E=-t+\frac{U_{\rm eff}}8+\left(2t-\frac{U_{\rm eff}}2\right)x^2+\dots$$

The evenly shared bond is a minimum for $U_{\rm eff}<4t$ and a maximum for $U_{\rm eff}>4t$. Beyond that point the other stationary states follow from

$$\frac{dE}{dx}=x\left[\frac{2t}{\sqrt{1/4-x^2}}-U_{\rm eff}\right]=0\quad\Rightarrow\quad\sqrt{n(1-n)}=\frac{2t}{U_{\rm eff}},$$

and the electron leans to one side. A count of self-consistent solutions gave one at $U_{\rm eff}=3.6t$ and three at $4.4t$. A calculation in this regime can thus end in different states from different starting points.

For $\varepsilon_d\neq0$ a sufficient condition for one solution follows from

$$\left|\frac{dn}{d\delta}\right|=\frac{2t^2}{(\delta^2+4t^2)^{3/2}}\le\frac1{4t}.$$

If $U_{\rm eff}/4t<1$, the $n$ returned by the equations rises more slowly than the $n$ put in, and the two can agree once only.

## The oxide unit

The parameters are round and rough: $U=6$ eV, $J=1$ eV, $t=1.5$ eV, ligand level 0, uncorrected d levels at 0.5 eV (spin up) and 2.5 eV (spin down). Here $U_{\rm eff}/4t=5/6$, so for the filling described next the solution is unique. Other fillings can also be self-consistent. With both spin-down $e_g$ pairs full and two spin-down $t_{2g}$ orbitals empty, the highest full level is at 1.5 eV and the empty ones at 5 eV, but that state lies 0.86 eV higher in energy.

The three $t_{2g}$ orbitals do not hybridise. Each of the two $e_g$ orbitals couples to its own ligand combination. All spin-up states are full, so $n_\uparrow=1$. For spin down, $t_{2g}$ and the bonding $e_g$ levels are full and the antibonding $e_g$ levels are empty. A non-bonding ligand level stays at 0.

For $U_{\rm eff}=5$ eV the self-consistent spin-down occupation is $n=0.0814$ per $e_g$ orbital. Then

$$\delta_\downarrow=2.5+5(0.5-0.0814)=4.593\ \text{eV},$$
$$\varepsilon_{\rm empty}=2.297+\sqrt{2.297^2+1.5^2}=5.040\ \text{eV}.$$

For spin up, $\delta_\uparrow=0.5-2.5=-2$ eV, and the full antibonding level is at $-1+\sqrt{1+2.25}=0.803$ eV. The spin-down $t_{2g}$ level is at $2.5-2.5=0$. The gap is $5.040-0.803=4.237$ eV, or 0.311 Ry.

| $U_{\rm eff}$ | full $e_g\!\uparrow$ | full $t_{2g}\!\downarrow$ | empty $e_g\!\downarrow$ | gap |
|---|---|---|---|---|
| 0 | 1.77 | 2.50 | 3.20 | 0.70 |
| 1 | 1.50 | 2.00 | 3.49 | 1.49 |
| 2 | 1.27 | 1.50 | 3.82 | 2.32 |
| 3 | 1.08 | 1.00 | 4.20 | 3.12 |
| 4 | 0.93 | 0.50 | 4.60 | 3.68 |
| 5 | 0.80 | 0.00 | 5.04 | 4.24 |

The $t_{2g}$ column is the simplest limit at work: it falls by half of each added eV. The $e_g$ levels move less. At $U_{\rm eff}=0$ the full $e_g$ level has d weight 0.582, giving a slope of $-0.5\times0.582=-0.291$. The empty one has weight 0.820 and $n=0.180$, giving $(0.5-0.180)\times0.820=0.262$. Finite differences of the self-consistent levels gave $-0.2911$ and $0.2625$.

Between 2 and 3 eV the valence top changes from $t_{2g}$ to the $e_g$ antibonding level. By 5 eV the d weight of this top level is 0.223, so it is mainly a ligand state, and the gap has become one of charge transfer from ligand to metal.

## Where the missing 1.47 eV went

The gap opened by 3.53 eV instead of 5 eV. The shortfall has three parts.

- The full $e_g$ level stands 0.80 eV above the $t_{2g}$ level, which did fall by the whole 2.5 eV.
- The empty orbital is not quite empty, so its d energy rises by $5(0.5-0.0814)=2.09$ eV instead of 2.5 eV. This costs 0.41 eV.
- The empty level is pushed above its d energy by the ligand. The push falls from $3.203-2.5=0.70$ eV to $5.040-4.593=0.45$ eV as the two move apart. This costs 0.26 eV.

The sum is 1.47 eV. The $e_g$ centroids, by contrast, move apart by $5(1-0.0814)=4.59$ eV. When the coupling is reduced to $t=0.01$ eV, the d-like $e_g$ levels move apart by 5.0002 eV. The excess is of the size of the remaining repulsion, $t^2/0.5=0.0002$ eV for the uncorrected spin-up level.

The penalty also shows in the charge. The sum of $n(1-n)$ over the two spin-down $e_g$ orbitals drops from 0.295 to 0.150. The d count falls from 8.36 to 8.16, and the d spin moment rises from 1.64 to 1.84 Bohr magnetons. The occupations approach integers without reaching them, because the bond still gains energy from sharing.

## Beside the real oxide

The gap of nickel monoxide is roughly 4 eV, and $U$ and $J$ are of a size used for it. Agreement with 4.24 eV is not evidence for the model, since the levels and $t$ are round choices. The following estimates change one thing at a time, with the other parameters fixed. They are not additive.

- **Orbital-dependent interaction.** A full d-shell Coulomb tensor with the same $U$ and $J$ (Slater integrals $F^2=8.6$, $F^4=5.4$ eV) shifts full $e_g$, empty $e_g$ and full $t_{2g}$ levels by $-3.01$, $+3.02$ and $-2.84$ eV at integer occupations, instead of $\mp2.5$ eV. With the extra shifts held at these integer-occupation values, the gap becomes 4.88 eV.
- **Charge response.** The d shell loses charge, which lowers all d levels. With a coefficient of 6 eV per electron, equal to the model's $U$, and no response of the ligand, the gap becomes 3.53 eV.
- **Oxygen band width.** Direct oxygen–oxygen coupling, with rough values 0.60 and $-0.15$ eV, spreads the ligand level into a band reaching about 1.5 eV. If its top is the valence top, the gap is about 3.5 eV. This leaves out mixing with the full $e_g$ levels below, which pushes the top higher: a ligand level at 1.5 eV coupled by $t$ to the d level at $-2$ eV rises to about 2 eV, which would bring the gap nearer 3 eV.
- **Metal–metal dispersion.** An antiferromagnetic chain of metal and ligand sites gives 4.20 eV.
- **Temperature.** At a rough oxidation temperature of 1300 K, $k_BT=0.11$ eV. For a 0.05 eV vibration the 0.21 nm bond changes by 0.012 nm (root mean square). With $t$ taken to vary as bond length to the power $-3.5$, the gap is 4.43 eV if all six bonds lengthen together by this amount and 3.98 eV if they all shorten. Bonds that vary independently spread the gap less.

The first three each move the gap by 0.6 eV or more, so even the first decimal of the model's gap is uncertain for the material. At 1300 K the oxide has also lost its long-range magnetic order. The unit assumes a local moment, not that order, but the effect of disordered moments has not been estimated. Nor does the model contain the metal vacancies and holes of a growing scale, so its gap is not an activation energy for oxidation.

The numerical output that follows gives the levels and estimates to more digits.

## Calculated quantities

```
U, J, Ueff = 6.0, 1.0, 5.0 eV; t = 1.5 eV
uncorrected d levels up, down = 0.5, 2.5 eV; ligand 0 eV
random determinant: correction by enumeration = 1.429614 eV
random determinant: correction by trace = 1.429614 eV
penalty of one half-filled spin orbital = 0.625 eV
rotated pure orbital: diagonal-only penalty = 1.250 eV
rotated pure orbital: invariant penalty = 0.000 eV
opening of d levels at t = 0.01 eV: 5.0002 eV
Ueff | n(e_g down) | e_g up antibonding | t2g down | empty e_g | gap (eV)
0 | 0.1799 | 1.771 | 2.500 | 3.203 | 0.703
1 | 0.1560 | 1.500 | 2.000 | 3.489 | 1.489
2 | 0.1335 | 1.271 | 1.500 | 3.822 | 2.322
3 | 0.1133 | 1.081 | 1.000 | 4.196 | 3.115
4 | 0.0959 | 0.927 | 0.500 | 4.605 | 3.678
5 | 0.0814 | 0.803 | 0.000 | 5.040 | 4.237
gap opening = 3.534 eV
final gap = 0.3114 Ry
d-centroid opening (e_g) = 4.593 eV
Ueff = 0: d weight of e_g up antibonding = 0.582, of empty e_g = 0.820
Ueff = 0: d electrons = 8.360, d spin moment = 1.640 Bohr magnetons
Ueff = 0: two-orbital n(1-n) sum = 0.2951
Ueff = 5 eV: d weight of e_g up antibonding = 0.223, of empty e_g = 0.919
Ueff = 5 eV: d electrons = 8.163, d spin moment = 1.837 Bohr magnetons
Ueff = 5 eV: two-orbital n(1-n) sum = 0.1495
slopes at Ueff = 0: e_g up -0.2911, empty e_g 0.2625 eV/eV
degenerate levels, solutions at Ueff = 3.6t, 4.4t: 1, 3
Slater integrals F2, F4 = 8.615, 5.385 eV
full-tensor shifts e_g up, e_g down, t2g down = -3.013, 3.016, -2.844 eV
gap with anisotropic Coulomb shifts = 4.883 eV
gap with d-charge response = 3.525 eV, n = 0.1142
chain: gap = 4.198 eV, widths of valence, conduction band = 0.405, 0.028 eV
oxygen couplings pp-sigma, pp-pi = 0.60, -0.15 eV
oxygen p band from -3.000 to 1.527 eV
gap with that p band top = 3.513 eV
T = 1300 K, kT = 0.112 eV, phonon = 0.050 eV
bond = 0.21 nm, rms change = 0.0123 nm, t ~ bond^-3.5
t for long, short bond = 1.229, 1.853 eV
gap for long, short bond = 4.434, 3.984 eV
```
